## How the terms of 2p³ respond to a change of configuration

The nitrogen configuration 1s²2s²2p³ has 20 states. Let $g$ be the number of states and $T$ the number of $LS$ terms, with a term that occurs twice counted twice. How do $g$ and $T$ respond, and which terms appear, when

- (a) one 2p electron is removed,
- (b) one 2p electron is added,
- (c) one 2p electron is promoted to 3p,
- (d) the three electrons have $l=2$ instead of $l=1$, as in 3d³?

Each change starts from 2p³.

### The counting rule

Let $n(M_L,M_S)$ be the number of determinants of the configuration with the stated projections, in units of $\hbar$. Closed subshells contribute zero to both projections and can be filled in one way, so the open subshells suffice.

The operators $\mathbf L$ and $\mathbf S$ change only $m_l$ and $m_s$ of the electrons. The space of the configuration is therefore invariant under them and splits into complete terms. A term $(L',S')$ supplies one state to the cell $(M_L,M_S)$ if $L'\ge|M_L|$ and $S'\ge|M_S|$, and none otherwise. If $N(L,S)$ is the number of terms $(L,S)$, then for nonnegative projections

$$n(M_L,M_S)=\sum_{L'\ge M_L}\ \sum_{S'\ge M_S}N(L',S'),$$

where $L'$ and $S'$ run in unit steps. Subtraction of neighbouring cells in $M_L$ isolates $L'=L$, and a second subtraction in $M_S$ isolates $S'=S$:

$$N(L,S)=n(L,S)-n(L+1,S)-n(L,S+1)+n(L+1,S+1).$$

The double sum at the lowest projections contains every term once. Hence

$$T=n(0,M_{\min}),$$

with $M_{\min}=0$ for an even and $\tfrac12$ for an odd number of electrons. One cell thus gives the response of $T$.

For 2p³ the cell $(0,\tfrac12)$ holds two spin-up electrons and one spin-down electron. The two spin-up electrons leave one spin-up orbital $m'$ empty and have total projection $-m'$. The spin-down electron must then have $m=m'$. There are three choices of $m'$, so $T=3$.

### Prediction by reasoning

**(a) Removal.** The number of states falls from $\binom63$ to $\binom62$, a change of $-5$. The cell $(0,0)$ of 2p² holds one electron of each spin with opposite $m$, which again allows three determinants. So $T$ does not change.

**(b) Addition.** Replace each determinant of 2p⁴ by the one that occupies its two empty spin orbitals. Since the full subshell has zero projections, this reverses the signs of $M_L$ and $M_S$. The table of $n$ is symmetric under these reversals, so 2p⁴ and 2p² have the same table. Addition gives the same response as removal: $g$ falls by 5 and $T$ stays at 3.

**(c) Promotion.** Each determinant of 2p³ yields three different determinants of 2p²3p in the same cell, because any one of its electrons can be promoted. This triples every cell. Further determinants arise in which the 3p electron has the same $m$ and $m_s$ as one of the 2p electrons. There are $2\binom62$ of these in total.

For $T$, the further determinants in the cell $(0,\tfrac12)$ are needed. Let the repeated pair of labels be $(m_a,s_a)$ and the remaining pair $(m_b,s_b)$. The conditions are $2m_a+m_b=0$ and $2s_a+s_b=\tfrac12$. Their one solution is $m_a=m_b=0$, $s_a=\tfrac12$, $s_b=-\tfrac12$. Therefore

$$T=3\cdot3+1,\qquad g=3\binom63+2\binom62 .$$

Both quantities rise: $T$ by 7 and $g$ by 70.

**(d) Larger $l$.** Every choice of $m$ available for $l=1$ remains available for $l=2$, so no cell loses determinants. In the cell $(0,\tfrac12)$ the new determinants contain at least one $m=\pm2$. With the spin-up pair in braces and the spin-down value after the semicolon, they are

$$\{2,-2\};0\qquad \{2,-1\};-1\qquad \{-2,1\};1\qquad \{2,0\};-2\qquad \{-2,0\};2 .$$

Thus $T$ rises by 5, from 3 to 8. The number of states becomes $\binom{4l+2}{3}$ with $l=2$, a rise of 100.

### Calculation of the terms

Let $e_k(x)$ be the sum of $x^{M}$ over all choices of $k$ different orbitals of one spin, where $M$ is the sum of their $m$. For a p subshell

$$e_0=e_3=1,\qquad e_1=e_2=x+1+x^{-1}.$$

For a d subshell

$$e_1=x^2+x+1+x^{-1}+x^{-2},$$

$$e_2=e_3=x^3+x^2+2x+2+2x^{-1}+x^{-2}+x^{-3}.$$

With $u$ spin-up and $v$ spin-down electrons in one subshell, the coefficient of $x^{M_L}$ in $e_ue_v$ is $n(M_L,\tfrac{u-v}{2})$. For 2p²3p the spin of the 3p electron gives two contributions at $M_S=\tfrac12$, namely $e_2e_1+e_1^3$, and the row at $M_S=\tfrac32$ is $e_2e_1$. The rows for $M_L\ge0$ are:

| Configuration | $M_S$ | $M_L=0$ | 1 | 2 | 3 | 4 | 5 |
|---|---|---|---|---|---|---|---|
| 2p³ | 1/2 | 3 | 2 | 1 | 0 | 0 | 0 |
| 2p³ | 3/2 | 1 | 0 | 0 | 0 | 0 | 0 |
| 2p², 2p⁴ | 0 | 3 | 2 | 1 | 0 | 0 | 0 |
| 2p², 2p⁴ | 1 | 1 | 1 | 0 | 0 | 0 | 0 |
| 2p²3p | 1/2 | 10 | 8 | 4 | 1 | 0 | 0 |
| 2p²3p | 3/2 | 3 | 2 | 1 | 0 | 0 | 0 |
| 3d³ | 1/2 | 8 | 8 | 6 | 4 | 2 | 1 |
| 3d³ | 3/2 | 2 | 2 | 1 | 1 | 0 | 0 |

For the original 2p³ the rule gives

$$N(0,\tfrac32)=1,\quad N(2,\tfrac12)=1,\quad N(1,\tfrac12)=2-1=1,\quad N(0,\tfrac12)=3-2-1=0.$$

The terms are $^4S$, $^2D$ and $^2P$.

In **(a)** and **(b)** the row of lowest $M_S$ is the same as in 2p³. The row above it now belongs to $L=1$ instead of $L=0$. Its subtraction removes a P term from the low-spin set and leaves the S term:

$$N(1,0)=2-1-1+0=0,\qquad N(0,0)=3-2-1+1=1.$$

The terms are $^3P$, $^1D$ and $^1S$. Their number is unchanged although their labels differ from those of 2p³.

In **(c)** the upper row gives one quartet each for $L=2,1,0$. The doublets follow from

$$N(3,\tfrac12)=1,\quad N(2,\tfrac12)=4-1-1+0=2,$$

$$N(1,\tfrac12)=8-4-2+1=3,$$

and $N(0,\tfrac12)$ = 10 − 8 − 3 + 2 = 1.

In **(d)** the upper row gives $^4F$ and $^4P$. Among the doublets, $L=5,4,3,1$ occur once and $L=0$ is absent. For $L=2$

$$N(2,\tfrac12)=6-4-1+1=2.$$

The responses are collected below. A number in parentheses states how often a term occurs.

| Configuration | $g$ | $T$ | Terms |
|---|---|---|---|
| 2p³ | 20 | 3 | $^4S$, $^2D$, $^2P$ |
| 2p² | 15 | 3 | $^3P$, $^1D$, $^1S$ |
| 2p⁴ | 15 | 3 | $^3P$, $^1D$, $^1S$ |
| 2p²3p | 90 | 10 | $^4D$, $^4P$, $^4S$, $^2F$, $^2D$ (2), $^2P$ (3), $^2S$ |
| 3d³ | 120 | 8 | $^4F$, $^4P$, $^2H$, $^2G$, $^2F$, $^2D$ (2), $^2P$ |

In every row the sum of $(2L+1)(2S+1)$ over the terms equals $g$, and the number of terms equals the predicted $T$.

The repeated terms carry a further consequence. The Coulomb repulsion commutes with $\mathbf L$ and $\mathbf S$. Within the configuration 3d³ it therefore acts on the two $^2D$ terms as a $2\times2$ block, the same for each pair $(M_L,M_S)$, and their energies are the eigenvalues of that block. In 2p³ each term occurs once, so within that configuration $L$ and $S$ suffice to label the terms.